**Height variance of lattice columns with random layer gain**

A column that gains one layer with probability \(g\) in each of \(N\) cycles, independently from cycle to cycle, has height variance \(Ng(1-g)\). For \(L\) independent columns, the mean spatial variance \(W^2\) of one film is \((1-1/L)Ng(1-g)\). The program asserts these results, the effect of column correlation \(c\) and the scatter formula by exact enumeration of three-column films. It propagates height distributions to assert the cumulants, the fixed-thickness law, the approach to the Poisson distribution and the variance for draws with correlation \(\rho\) between successive cycles. A lattice Monte Carlo run of 400 films with 1024 columns must agree with the predicted mean and scatter of \(W^2\) within five standard errors. For \(g=0.3\) and \(N=200\), the output shows a column variance of 42 layers² and a simulated mean \(W^2\) of 42.04 layers², against 41.96 expected. At the same \(g\) and \(N\), cycle memory changes the variance from 22.7 layers² at \(\rho=-0.3\) to 8400 layers² at \(\rho=1\), while the mean height stays at 60 layers.

## Verification by program

```python
"""
Result under test: a lattice column that gains one layer with probability g
in each of N cycles, independently from cycle to cycle, has height variance
N*g*(1-g). For L independent columns, the spatial variance W2 of one film
(divisor L) has mean (1-1/L)*N*g*(1-g).

Symbols: g   gain probability per cycle      N   number of cycles
         L   number of columns               c   correlation between columns
         rho correlation between successive cycles of one column
         S2  spatial variance with divisor L-1
Heights are in layers and variances in layers squared.
"""
from fractions import Fraction
from itertools import product
import numpy as np
from scipy.stats import poisson


def enumerate_films(L, N, g, c):
    """Exact moments from all histories. In each cycle, with probability c,
    all columns share one draw; otherwise they draw independently."""
    patterns = []
    for bits in product((0, 1), repeat=L):
        separate = Fraction(1)
        for b in bits:
            separate *= g if b else 1 - g
        shared = g if all(bits) else (1 - g if not any(bits) else 0)
        patterns.append((bits, c * shared + (1 - c) * separate))
    total = m1 = m2 = m12 = w_mean = s_mean = s_square = Fraction(0)
    for history in product(patterns, repeat=N):
        weight = Fraction(1)
        for _, probability in history:
            weight *= probability
        h = [sum(bits[i] for bits, _ in history) for i in range(L)]
        average = Fraction(sum(h), L)
        squares = sum((x - average) ** 2 for x in h)
        s2 = squares / (L - 1)
        total += weight
        m1 += weight * h[0]
        m2 += weight * h[0] ** 2
        m12 += weight * h[0] * h[1]
        w_mean += weight * squares / L
        s_mean += weight * s2
        s_square += weight * s2 ** 2
    assert total == 1
    # Both columns have the same mean by symmetry.
    return (m1, m2 - m1 ** 2, m12 - m1 ** 2, w_mean,
            s_square - s_mean ** 2)


def propagate(N, g):
    """Height distribution from the cycle-by-cycle master equation."""
    p = np.zeros(N + 1)
    p[0] = 1.0
    for _ in range(N):
        new = (1 - g) * p
        new[1:] += g * p[:-1]
        p = new
    return p


def propagate_with_memory(N, g, rho):
    """Height distribution when each draw depends on the previous draw."""
    gain_after_gain = g + rho * (1 - g)
    gain_after_miss = g * (1 - rho)
    missed, gained = np.zeros(N + 1), np.zeros(N + 1)
    missed[0], gained[1] = 1 - g, g
    for _ in range(N - 1):
        rising = gained * gain_after_gain + missed * gain_after_miss
        missed = (gained * (1 - gain_after_gain)
                  + missed * (1 - gain_after_miss))
        gained = np.zeros(N + 1)
        gained[1:] = rising[:-1]
    return missed + gained


def cumulants(p):
    """Mean, variance and fourth cumulant of a height distribution."""
    h = np.arange(len(p))
    mean = np.sum(h * p)
    variance = np.sum((h - mean) ** 2 * p)
    fourth = np.sum((h - mean) ** 4 * p) - 3 * variance ** 2
    return mean, variance, fourth


# Exact enumeration of small films, with and without column correlation
small_L, small_N, small_g = 3, 3, Fraction(3, 10)
small_var = small_N * small_g * (1 - small_g)
print(f"Small film: L = {small_L}, N = {small_N}, g = {float(small_g):.1f}")
for c in (Fraction(0), Fraction(1, 2), Fraction(1)):
    mean, variance, covariance, w2, var_s2 = enumerate_films(
        small_L, small_N, small_g, c)
    assert mean == small_N * small_g
    assert variance == small_var
    assert covariance == c * small_var
    assert w2 == (1 - Fraction(1, small_L)) * (1 - c) * small_var
    if c == 0:
        k4 = small_var * (1 - 6 * small_g * (1 - small_g))
        assert var_s2 == k4 / small_L + 2 * small_var ** 2 / (small_L - 1)
        print(f"  enumerated Var S2, c = 0: {float(var_s2):.6f} layers^4")
    print(f"  c = {float(c):.1f}: column variance {float(variance):.4f}, "
          f"mean W2 {float(w2):.4f} layers^2")

# Main example: distribution of one column
g, N, L, spacing_nm = 0.3, 200, 1024, 0.25
mean, variance, fourth = cumulants(propagate(N, g))
formula_var = N * g * (1 - g)
formula_k4 = formula_var * (1 - 6 * g * (1 - g))
assert abs(mean - N * g) < 1e-8
assert abs(variance - formula_var) < 1e-8
assert abs(fourth - formula_k4) < 1e-5  # cancellation of large moments
print(f"Main example: g = {g}, N = {N}, L = {L}, spacing = {spacing_nm} nm")
print(f"  variance of one draw: {g * (1 - g):.4f} layers^2")
print(f"  mean height: {mean:.4f} layers = {mean * spacing_nm:.3f} nm")
print(f"  height variance: {variance:.4f} layers^2")
print(f"  rms deviation: {variance ** 0.5:.4f} layers "
      f"= {variance ** 0.5 * spacing_nm:.4f} nm")
print(f"  relative rms deviation: {100 * variance ** 0.5 / mean:.2f} %")
print(f"  fourth cumulant: {fourth:.4f} layers^4")

# Lattice Monte Carlo: many separate films grown cycle by cycle
films = 400
rng = np.random.default_rng(12345)
heights = np.zeros((films, L), dtype=np.int32)
print(f"Lattice Monte Carlo: {films} films")
for cycle in range(1, N + 1):
    heights += rng.random((films, L)) < g
    if cycle in (50, 100, 200):
        w2_films = heights.var(axis=1)
        v = cycle * g * (1 - g)
        k4 = v * (1 - 6 * g * (1 - g))
        expected = (1 - 1 / L) * v
        scatter = (1 - 1 / L) * np.sqrt(k4 / L + 2 * v ** 2 / (L - 1))
        measured_scatter = w2_films.std(ddof=1)
        error = scatter / np.sqrt(films)
        # Five standard errors; W2 is close to normal for this many columns.
        assert abs(w2_films.mean() - expected) < 5 * error
        assert abs(measured_scatter / scatter - 1) < 5 / np.sqrt(2 * films)
        print(f"  N = {cycle}: mean W2 {w2_films.mean():.3f}, "
              f"expected {expected:.3f}, std. error {error:.3f} layers^2")
        print(f"    film-to-film scatter {measured_scatter:.3f}, "
              f"expected {scatter:.3f} layers^2")
print(f"  W2 of the first film at N = {N}: {w2_films[0]:.3f} layers^2")

# Same mean height reached with different gain probabilities
target = 60
distances = []
print(f"Fixed mean height: {target} layers")
for cycles in (60, 120, 200, 600, 6000):
    gain = target / cycles
    p = propagate(cycles, gain)
    m, v, _ = cumulants(p)
    assert abs(m - target) < 1e-7
    assert abs(v - target * (1 - gain)) < 1e-7
    reference = poisson.pmf(np.arange(cycles + 1), target)
    tail = poisson.sf(cycles, target)
    distance = 0.5 * (np.sum(np.abs(p - reference)) + tail)
    distances.append(distance)
    print(f"  g = {gain:.2f}, N = {cycles}: variance {v:.3f} layers^2, "
          f"distance to Poisson {distance:.5f}")
assert all(a > b for a, b in zip(distances, distances[1:]))
assert distances[-1] < 0.01
print("  (distance = half the summed absolute probability difference)")

# Memory between cycles at unchanged g and N
print(f"Cycle memory: g = {g}, N = {N}")
for rho in (-0.3, 0.0, 0.5, 1.0):
    m, v, _ = cumulants(propagate_with_memory(N, g, rho))
    if rho == 1.0:
        predicted = N ** 2 * g * (1 - g)
    else:
        predicted = g * (1 - g) * (
            N * (1 + rho) / (1 - rho)
            - 2 * rho * (1 - rho ** N) / (1 - rho) ** 2)
    assert abs(m - N * g) < 1e-8
    assert abs(v / predicted - 1) < 1e-10
    print(f"  rho = {rho:.1f}: mean {m:.3f} layers, "
          f"variance {v:.3f} layers^2, ratio {v / formula_var:.4f}")

print("verified")
```

It prints:

```
Small film: L = 3, N = 3, g = 0.3
  enumerated Var S2, c = 0: 0.342300 layers^4
  c = 0.0: column variance 0.6300, mean W2 0.4200 layers^2
  c = 0.5: column variance 0.6300, mean W2 0.2100 layers^2
  c = 1.0: column variance 0.6300, mean W2 0.0000 layers^2
Main example: g = 0.3, N = 200, L = 1024, spacing = 0.25 nm
  variance of one draw: 0.2100 layers^2
  mean height: 60.0000 layers = 15.000 nm
  height variance: 42.0000 layers^2
  rms deviation: 6.4807 layers = 1.6202 nm
  relative rms deviation: 10.80 %
  fourth cumulant: -10.9200 layers^4
Lattice Monte Carlo: 400 films
  N = 50: mean W2 10.491, expected 10.490, std. error 0.023 layers^2
    film-to-film scatter 0.472, expected 0.461 layers^2
  N = 100: mean W2 20.972, expected 20.979, std. error 0.046 layers^2
    film-to-film scatter 0.938, expected 0.925 layers^2
  N = 200: mean W2 42.036, expected 41.959, std. error 0.093 layers^2
    film-to-film scatter 1.853, expected 1.852 layers^2
  W2 of the first film at N = 200: 42.348 layers^2
Fixed mean height: 60 layers
  g = 1.00, N = 60: variance 0.000 layers^2, distance to Poisson 0.94857
  g = 0.50, N = 120: variance 30.000 layers^2, distance to Poisson 0.16603
  g = 0.30, N = 200: variance 42.000 layers^2, distance to Poisson 0.08629
  g = 0.10, N = 600: variance 54.000 layers^2, distance to Poisson 0.02546
  g = 0.01, N = 6000: variance 59.400 layers^2, distance to Poisson 0.00243
  (distance = half the summed absolute probability difference)
Cycle memory: g = 0.3, N = 200
  rho = -0.3: mean 60.000 layers, variance 22.690 layers^2, ratio 0.5402
  rho = 0.0: mean 60.000 layers, variance 42.000 layers^2, ratio 1.0000
  rho = 0.5: mean 60.000 layers, variance 125.160 layers^2, ratio 2.9800
  rho = 1.0: mean 60.000 layers, variance 8400.000 layers^2, ratio 200.0000
verified
```
